# Shear-lag stress in a film on a thin elastic adhesive: a program that tests the result

```python
"""Shear-lag stress in a film bonded by a thin adhesive to a rigid substrate.

Result under test, for a long strip -L < x < L with free edges:
  sigma(x) = sigma_m * (1 - cosh(x/lam)/cosh(L/lam))
  lam      = sqrt(E' h t / G),   E' = E/(1-nu^2)
  sigma_m  = E eps_m/(1-nu),     eps_m = (alpha_sub-alpha_film)*dT
h, E, nu: film thickness, Young modulus, Poisson ratio.
t, G: adhesive thickness and shear modulus. tau = G*u/t is its shear stress,
u being the film displacement relative to the substrate.
Independent roads: minimization of a discretized energy, and two-dimensional
finite elements (nine-node, plane strain relative to the substrate).
All internal quantities are in SI units.
"""
import numpy as np
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Rough typical inputs: nickel film, epoxy adhesive, silicon substrate
E_film, nu_film, alpha_film = 200e9, 0.31, 13e-6
G_adh, nu_adh, alpha_adh = 1.0e9, 0.35, 60e-6
E_sub, nu_sub, alpha_sub = 160e9, 0.22, 3e-6
h_film, t_adh, L_half, dT = 10e-6, 10e-6, 1e-3, -60.0
film_yield, adh_strength = 400e6, 30e6

eps_m = (alpha_sub - alpha_film) * dT
eps_adh = (alpha_sub - alpha_adh) * dT
E_ps = E_film / (1 - nu_film**2)
sigma_m = E_film * eps_m / (1 - nu_film)


def decay_length(h, t, G):
    return np.sqrt(E_ps * h * t / G)


def stress_lag(x, L, lam):
    return sigma_m * (1 - np.cosh(x / lam) / np.cosh(L / lam))


def shear_lag(x, L, h, lam):
    return -sigma_m * h / lam * np.sinh(x / lam) / np.cosh(L / lam)


def minimize_energy(L, h, t, G, n=800):
    """Minimize film plus adhesive energy on n cells, with u(0)=0 only."""
    dx = L / n
    stiff = np.zeros((n + 1, n + 1))
    i = np.arange(n)
    k = h * E_ps / dx
    stiff[i, i] += k
    stiff[i + 1, i + 1] += k
    stiff[i, i + 1] -= k
    stiff[i + 1, i] -= k
    weight = np.full(n + 1, dx)
    weight[[0, -1]] = dx / 2
    stiff[np.diag_indices(n + 1)] += G / t * weight
    load = np.zeros(n + 1)
    load[-1] = -h * sigma_m
    u = np.zeros(n + 1)
    u[1:] = np.linalg.solve(stiff[1:, 1:], load[1:])
    return (i + 0.5) * dx, sigma_m + E_ps * np.diff(u) / dx, u


def graded(length, n, a=6.0):
    """Distances from 0 to length, finest near 0."""
    return length * np.expm1(a * np.arange(n + 1) / n) / np.expm1(a)


def elastic_2d(L, h, t, G, nx=60, nz=5, eps_a=0.0, E_s=None):
    """2D elastic solution; E_s=None means a rigid base under the adhesive.

    Returns distance from edge, mean film stress, and the shear and normal
    stress on the adhesive mid-plane (nz must be odd).
    """
    xe = L - graded(L, nx)[::-1]
    ze = np.r_[np.linspace(0, t, nz + 1), np.linspace(t, t + h, nz + 1)[1:]]
    n_sub = 0
    if E_s is not None:
        n_sub = 24
        outer = graded(3 * L, n_sub)
        xe = np.r_[xe, L + outer[1:]]
        ze = np.r_[-outer[::-1][:-1], ze]
    mx, mz = len(xe) - 1, len(ze) - 1
    ix, iz = [q.ravel() for q in np.meshgrid(np.arange(mx), np.arange(mz),
                                             indexing="ij")]
    dx, dz = np.diff(xe)[ix], np.diff(ze)[iz]
    in_sub = iz < n_sub
    in_adh = (iz >= n_sub) & (iz < n_sub + nz)
    present = in_sub | (ix < nx)
    young = np.where(in_adh, 2 * G * (1 + nu_adh), E_film)
    poisson = np.where(in_adh, nu_adh, nu_film)
    strain0 = np.where(in_adh, eps_a, eps_m)
    if E_s is not None:
        young = np.where(in_sub, E_s, young)
        poisson = np.where(in_sub, nu_sub, poisson)
        strain0 = np.where(in_sub, 0.0, strain0)
    young = np.where(present, young, 0.0)
    mu = young / (2 * (1 + poisson))
    lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
    ne = len(ix)
    C = np.zeros((ne, 3, 3))
    C[:, 0, 0] = C[:, 1, 1] = lame + 2 * mu
    C[:, 0, 1] = C[:, 1, 0] = lame
    C[:, 2, 2] = mu
    stress0 = np.zeros((ne, 3))
    stress0[:, 0] = stress0[:, 1] = (3 * lame + 2 * mu) * strain0

    gp, gw = np.polynomial.legendre.leggauss(3)
    shape = np.array([gp * (gp - 1) / 2, 1 - gp**2, gp * (gp + 1) / 2]).T
    slope = np.array([gp - 0.5, -2 * gp, gp + 0.5]).T
    B = np.zeros((ne, 9, 3, 18))
    w = np.zeros((ne, 9))
    for a in range(3):
        for b in range(3):
            g = 3 * a + b
            ddx = np.outer(2 / dx, np.outer(slope[a], shape[b]).ravel())
            ddz = np.outer(2 / dz, np.outer(shape[a], slope[b]).ravel())
            B[:, g, 0, 0::2] = ddx
            B[:, g, 1, 1::2] = ddz
            B[:, g, 2, 0::2] = ddz
            B[:, g, 2, 1::2] = ddx
            w[:, g] = gw[a] * gw[b] * dx * dz / 4
    CB = C[:, None] @ B
    K = B.reshape(ne, 27, 18).transpose(0, 2, 1) @ (
        CB * w[:, :, None, None]).reshape(ne, 27, 18)
    weighted0 = (stress0[:, None, :] * w[:, :, None]).reshape(ne, 27, 1)
    f = -(B.reshape(ne, 27, 18).transpose(0, 2, 1) @ weighted0)[:, :, 0]

    rows = 2 * mz + 1
    nodes = np.stack([(2 * ix + a) * rows + 2 * iz + b
                      for a in range(3) for b in range(3)], axis=1)
    dof = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(ne, 18)
    nd = 2 * (2 * mx + 1) * rows
    free = np.zeros(nd, bool)
    free[dof[present].ravel()] = True
    bottom = np.arange(2 * mx + 1) * rows
    free[2 * bottom] = free[2 * bottom + 1] = False
    free[2 * np.arange(rows)] = False          # symmetry plane x=0
    full = coo_matrix((K.ravel(), (np.repeat(dof, 18, axis=1).ravel(),
                                   np.tile(dof, (1, 18)).ravel())),
                      shape=(nd, nd)).tocsr()
    force = np.bincount(dof.ravel(), weights=f.ravel(), minlength=nd)
    keep = np.flatnonzero(free)
    u = np.zeros(nd)
    u[keep] = spsolve(full[keep][:, keep].tocsc(), force[keep])
    stress = np.einsum("egki,ei->egk", CB, u[dof]) + stress0[:, None, :]
    stress = stress.reshape(mx, mz, 3, 3, 3)[:nx]
    film = stress[:, n_sub + nz:, :, :, 0]
    mean = np.einsum("xzab,b->xa", film, gw) / (2 * nz)
    middle = stress[:, n_sub + nz // 2, :, 1, :]
    xg = xe[:nx, None] + np.diff(xe)[:nx, None] * (gp + 1) / 2
    return (L - xg.ravel()[::-1], mean.ravel()[::-1],
            middle[:, :, 2].ravel()[::-1], middle[:, :, 1].ravel()[::-1])


def fitted_decay(s, mean, lam):
    """Decay length read from the 2D field between lam and 3 lam."""
    m = (s > lam) & (s < 3 * lam)
    return -1 / np.polyfit(s[m], np.log(1 - mean[m] / sigma_m), 1)[0]


lam = decay_length(h_film, t_adh, G_adh)
tau_edge = abs(shear_lag(L_half, L_half, h_film, lam))
slip_edge = tau_edge * t_adh / G_adh

# Energy minimization: wide, medium and narrow strips
energy_errors = []
for L in (L_half, lam, 0.05 * lam):
    x, stress, u = minimize_energy(L, h_film, t_adh, G_adh)
    err = np.max(np.abs(stress - stress_lag(x, L, lam))) / sigma_m
    energy_errors.append(err)
    assert err < 1e-4
    tau_end = G_adh * u[-1] / t_adh
    assert abs(tau_end / shear_lag(L, L, h_film, lam) - 1) < 1e-3
narrow_ratio = stress[0] / (sigma_m * L**2 / (2 * lam**2))
assert abs(narrow_ratio - 1) < 5e-3

# Shear traction integrated over half the strip carries the central force
carried = -quad(lambda x: shear_lag(x, L_half, h_film, lam), 0, L_half,
                points=[L_half - lam], epsabs=1e-9)[0]
centre = stress_lag(0.0, L_half, lam)
assert abs(carried / (h_film * centre) - 1) < 1e-7

# Two-dimensional elasticity on two meshes
coarse = elastic_2d(L_half, h_film, t_adh, G_adh)
s, mean, shear, peel = elastic_2d(L_half, h_film, t_adh, G_adh, 120, 9)
lam_2d = fitted_decay(s, mean, lam)
lam_coarse = fitted_decay(coarse[0], coarse[1], lam)
peak_shear, peak_peel = np.max(np.abs(shear)), np.max(peel)
s_peak = s[np.argmax(np.abs(shear))]
shift_lam = abs(lam_coarse / lam_2d - 1)
shift_shear = abs(np.max(np.abs(coarse[2])) / peak_shear - 1)
shift_peel = abs(np.max(coarse[3]) / peak_peel - 1)
assert shift_lam < 1e-3 and shift_shear < 0.02 and shift_peel < 0.05
assert abs(lam_2d / lam - 1) < 0.02
assert abs(mean[-1] / centre - 1) < 2e-3
profile_error = np.max(np.abs(mean - stress_lag(L_half - s, L_half, lam))) / sigma_m
assert profile_error < 0.08       # neglected edge zone is of order h/lam, t/lam
shear_at_lam = np.interp(lam, s, shear)
shear_formula = shear_lag(L_half - lam, L_half, h_film, lam)
assert abs(shear_at_lam / shear_formula - 1) < 0.05
assert abs(shear[0]) < 0.5 * tau_edge   # true shear dies at the free face

# Scaling with G, then with h and t, in two-dimensional elasticity
scaling = []
for h, t, G in ((h_film, t_adh, G_adh / 16),
                (h_film / 2, 2 * t_adh, G_adh / 16)):
    lam_new = decay_length(h, t, G)
    L_new = L_half * lam_new / lam
    r = elastic_2d(L_new, h, t, G)
    ratio = fitted_decay(r[0], r[1], lam_new) / lam_new
    error = np.max(np.abs(r[1] - stress_lag(L_new - r[0], L_new, lam_new))) / sigma_m
    scaling.append((lam_new, ratio, error))
    assert abs(ratio - 1) < 0.01
assert scaling[0][2] < 0.5 * profile_error

# Neglected effects for the example
hot = elastic_2d(L_half, h_film, t_adh, G_adh, 120, 9, eps_a=eps_adh)
stiff_base = elastic_2d(L_half, h_film, t_adh, G_adh, E_s=1000 * E_sub)
assert np.max(np.abs(stiff_base[1] - coarse[1])) / sigma_m < 5e-3
silicon = elastic_2d(L_half, h_film, t_adh, G_adh, E_s=E_sub)
lam_soft = decay_length(h_film, t_adh, G_adh / 10)
tau_soft = abs(shear_lag(L_half, L_half, h_film, lam_soft))

MPa, um = 1e6, 1e-6
print(f"film E, nu, alpha: {E_film/1e9:.0f} GPa, {nu_film}, {alpha_film*1e6:.0f} ppm/K")
print(f"adhesive G, nu, alpha: {G_adh/1e9:.1f} GPa, {nu_adh}, {alpha_adh*1e6:.0f} ppm/K")
print(f"silicon E, nu, alpha: {E_sub/1e9:.0f} GPa, {nu_sub}, {alpha_sub*1e6:.0f} ppm/K")
print(f"h, t, half-width L: {h_film/um:.0f}, {t_adh/um:.0f}, {L_half/um:.0f} um")
print(f"temperature change: {dT:.0f} K")
print(f"film mismatch strain: {eps_m:.2e}")
print(f"plane-strain modulus E': {E_ps/1e9:.1f} GPa")
print(f"plateau stress sigma_m: {sigma_m/MPa:.1f} MPa")
print(f"decay length lambda: {lam/um:.1f} um")
print(f"h/lambda, t/lambda, L/lambda: {h_film/lam:.4f}, {t_adh/lam:.4f}, {L_half/lam:.3f}")
print(f"central stress: {centre/MPa:.1f} MPa")
print(f"edge shear, shear-lag: {tau_edge/MPa:.2f} MPa")
print(f"edge slip magnitude: {slip_edge/1e-9:.1f} nm")
print(f"edge adhesive shear strain: {tau_edge/G_adh:.4f}")
print(f"half-width for 99% at centre: {np.arccosh(100):.3f} lambda = {np.arccosh(100)*lam/um:.0f} um")
print(f"central stress if L=lambda: {stress_lag(0, lam, lam)/MPa:.1f} MPa")
print("energy test, max error/sigma_m (L=1 mm, lambda, 0.05 lambda): "
      + ", ".join(f"{e:.1e}" for e in energy_errors))
print(f"narrow strip: numerical centre stress/(sigma_m L^2/2lambda^2): {narrow_ratio:.4f}")
print("distance/lambda, shear-lag stress, 2D mean stress (MPa):")
for q in (0.25, 0.5, 1, 2, 3):
    print(f"  {q:.2f}  {stress_lag(L_half-q*lam, L_half, lam)/MPa:.1f}"
          f"  {np.interp(q*lam, s, mean)/MPa:.1f}")
print(f"2D decay length: {lam_2d/um:.1f} um, ratio to formula {lam_2d/lam:.4f}")
print(f"largest 2D profile difference: {100*profile_error:.2f} % of sigma_m")
print(f"shear at s=lambda, formula and 2D: {shear_formula/MPa:.2f}, {shear_at_lam/MPa:.2f} MPa")
print(f"2D peak mid-adhesive shear: {peak_shear/MPa:.2f} MPa at {s_peak/um:.1f} um from edge")
print(f"2D mid-adhesive shear nearest free face: {abs(shear[0])/MPa:.3f} MPa")
print(f"2D peak mid-adhesive peel: {peak_peel/MPa:.2f} MPa")
print(f"mesh shifts, decay/shear/peel: {100*shift_lam:.4f}, {100*shift_shear:.3f}, {100*shift_peel:.3f} %")
for name, row in zip(("G/16", "G/16, h/2, 2t"), scaling):
    print(f"{name}: lambda {row[0]/um:.1f} um, 2D/formula {row[1]:.4f}, profile error {100*row[2]:.2f} %")
print(f"adhesive own mismatch strain: {eps_adh:.2e}")
print(f"with adhesive contraction, peak mid-adhesive shear and peel: {np.max(np.abs(hot[2]))/MPa:.2f}, {np.max(hot[3])/MPa:.2f} MPa")
print(f"with adhesive contraction, film stress at s=lambda: {np.interp(lam, hot[0], hot[1])/MPa:.1f} MPa")
print(f"silicon compliance, change of peak mid-adhesive shear: {100*(np.max(np.abs(silicon[2]))/np.max(np.abs(coarse[2]))-1):.2f} %")
print(f"silicon compliance, change of stress at s=lambda: {100*(np.interp(lam, silicon[0], silicon[1])/np.interp(lam, coarse[0], coarse[1])-1):.2f} %")
print(f"silicon compliance, change of central stress: {100*(silicon[1][-1]/coarse[1][-1]-1):.2f} %")
print(f"G/10: lambda {lam_soft/um:.1f} um, edge shear {tau_soft/MPa:.2f} MPa, centre {stress_lag(0, L_half, lam_soft)/MPa:.1f} MPa")
print(f"rough film yield and adhesive strength: {film_yield/MPa:.0f}, {adh_strength/MPa:.0f} MPa")
print(f"plateau/yield, edge shear/strength: {sigma_m/film_yield:.2f}, {tau_edge/adh_strength:.2f}")
print("done: every assertion held")
```

Output:

```
film E, nu, alpha: 200 GPa, 0.31, 13 ppm/K
adhesive G, nu, alpha: 1.0 GPa, 0.35, 60 ppm/K
silicon E, nu, alpha: 160 GPa, 0.22, 3 ppm/K
h, t, half-width L: 10, 10, 1000 um
temperature change: -60 K
film mismatch strain: 6.00e-04
plane-strain modulus E': 221.3 GPa
plateau stress sigma_m: 173.9 MPa
decay length lambda: 148.7 um
h/lambda, t/lambda, L/lambda: 0.0672, 0.0672, 6.723
central stress: 173.5 MPa
edge shear, shear-lag: 11.69 MPa
edge slip magnitude: 116.9 nm
edge adhesive shear strain: 0.0117
half-width for 99% at centre: 5.298 lambda = 788 um
central stress if L=lambda: 61.2 MPa
energy test, max error/sigma_m (L=1 mm, lambda, 0.05 lambda): 8.8e-06, 2.0e-07, 5.1e-10
narrow strip: numerical centre stress/(sigma_m L^2/2lambda^2): 0.9990
distance/lambda, shear-lag stress, 2D mean stress (MPa):
  0.25  38.5  35.7
  0.50  68.4  66.3
  1.00  109.9  108.4
  2.00  150.4  149.7
  3.00  165.2  165.0
2D decay length: 149.6 um, ratio to formula 1.0054
largest 2D profile difference: 1.84 % of sigma_m
shear at s=lambda, formula and 2D: -4.30, -4.40 MPa
2D peak mid-adhesive shear: 10.70 MPa at 6.7 um from edge
2D mid-adhesive shear nearest free face: 0.050 MPa
2D peak mid-adhesive peel: 7.65 MPa
mesh shifts, decay/shear/peel: 0.0262, 0.075, 0.150 %
G/16: lambda 595.0 um, 2D/formula 1.0002, profile error 0.40 %
G/16, h/2, 2t: lambda 595.0 um, 2D/formula 1.0006, profile error 0.82 %
adhesive own mismatch strain: 3.42e-03
with adhesive contraction, peak mid-adhesive shear and peel: 11.19, 6.27 MPa
with adhesive contraction, film stress at s=lambda: 105.6 MPa
silicon compliance, change of peak mid-adhesive shear: -1.67 %
silicon compliance, change of stress at s=lambda: -3.89 %
silicon compliance, change of central stress: -2.22 %
G/10: lambda 470.4 um, edge shear 3.59 MPa, centre 133.0 MPa
rough film yield and adhesive strength: 400, 30 MPa
plateau/yield, edge shear/strength: 0.43, 0.39
done: every assertion held
```
